# Raman temperature and peak temperature of a narrow transistor hotspot: a numerical check

```python
"""Raman reading versus peak temperature of a narrow heater in GaN on SiC.

Result under test: the reading is a mean over the optical spot and GaN depth.
For a uniform half-space and a surface probe the underestimate is
    D_lat = P/(2 pi kappa) * log(1 + sigma^2/s^2).
P: power per gate width; kappa: conductivity; s, sigma: standard deviations
of heater and optical spot. t: GaN thickness; H: substrate thickness;
R: boundary resistance. Internal units are SI. Material inputs are rough
typical values. Temperatures called rises are relative to the back face.
"""
import numpy as np
from scipy import constants
from scipy.optimize import curve_fit
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import erf

um = 1e-6
to_sigma = 1 / (2 * np.sqrt(2 * np.log(2)))
P = 5000.0
heater_fwhm, spot_fwhm = 0.25 * um, 0.70 * um
s, sigma = heater_fwhm * to_sigma, spot_fwhm * to_sigma
t, H, R = 1.5 * um, 100 * um, 2e-8
k_gan, k_sic = 130.0, 330.0
T_base, T_kappa = 300.0, 350.0
p_gan, p_sic = 1.4, 1.3
gate_width = 100 * um
unit_rise = P / (np.pi * k_gan)

# Half-space: average the logarithmic Green function in real space.
a, c, depth = s / um, sigma / um, t / um
v = np.linspace(-25, 2, 2001)
dv = v[1] - v[0]
u = np.exp(v)
x_spot = np.arange(-60, 61) * 0.04
spot_weight = np.exp(-x_spot**2 / (2 * c**2))
spot_weight /= spot_weight.sum()


def heater_density(x):
    return np.exp(-x**2 / (2 * a**2)) / (a * np.sqrt(2 * np.pi))


pair_density = (heater_density(x_spot[:, None] - u)
                + heater_density(x_spot[:, None] + u))


def mean_logs(z):
    return pair_density @ (np.log(np.hypot(u, z)) * u) * dv


log_peak = mean_logs(0.0)[60]
lateral_quad = spot_weight @ mean_logs(0.0) - log_peak
lateral_formula = 0.5 * np.log(1 + sigma**2 / s**2)
assert abs(lateral_quad - lateral_formula) < 1e-6
nodes, node_weights = np.polynomial.legendre.leggauss(30)
depth_quad = sum(0.5 * w * (spot_weight @ mean_logs(depth * (n + 1) / 2))
                 for n, w in zip(nodes, node_weights)) - log_peak
S = np.hypot(s, sigma)
depth_formula = (np.log(t / s) - 1 + (np.euler_gamma + np.log(2)) / 2
                 + np.sqrt(np.pi / 2) * S / t - S**2 / (2 * t**2))
# The omitted fourth-order term is about (S/t)^4/4.
assert abs(depth_quad - depth_formula) < 1e-3

# Layered structure: one response for each lateral wave number.
K = np.exp(np.linspace(0, np.log(1.5e8), 20001))
dlogK = np.log(K[1] / K[0])


def responses(k, substrate_k=k_sic, resistance=R, thickness=H):
    th = np.tanh(k * t)
    back = np.tanh(k * thickness)
    b = k_gan * (k * resistance + back / substrate_k)
    den = k_gan * k * (1 + b * th)
    surface = (th + b) / den
    mean = (1 - 1 / np.cosh(k * t) + b * th) / (k * t * den)
    below = back / (substrate_k * k * np.cosh(k * t) * (1 + b * th))
    return surface, mean, below


def rise(response, heater=s, spot=0.0, x=0.0):
    damping = np.exp(-(heater**2 + spot**2) * K**2 / 2)
    return P / np.pi * dlogK * np.sum(K * damping * np.cos(K * x) * response)


surface, depth_mean, below = responses(K)
peak = rise(surface)
surface_reading = rise(surface, spot=sigma)
reading = rise(depth_mean, spot=sigma)
D = peak - reading
D_lateral = peak - surface_reading
D_depth = surface_reading - reading

uniform_surface, uniform_mean, _ = responses(K, k_gan, 0.0, H)
uniform_D = rise(uniform_surface) - rise(uniform_mean, spot=sigma)
assert abs(uniform_D - unit_rise * depth_quad) < 0.02

# Independent finite-volume solution on half of the symmetric cross-section.
x_edges = list(np.arange(81) * 0.02 * um)
step = 0.02 * um
while x_edges[-1] < 600 * um:
    step *= 1.1
    x_edges.append(x_edges[-1] + step)
x_edges = np.array(x_edges)
n_gan, n_sub = 50, 50
z_gan = t * np.expm1(3 * np.linspace(0, 1, n_gan + 1)) / np.expm1(3)
z_sub = t + H * np.expm1(6 * np.linspace(0, 1, n_sub + 1)) / np.expm1(6)
z_edges = np.r_[z_gan, z_sub[1:]]
dx, dz = np.diff(x_edges), np.diff(z_edges)
nx, nz = len(dx), len(dz)
index = np.arange(nx * nz).reshape(nx, nz)
source = 0.5 * P * np.diff(erf(x_edges / (s * np.sqrt(2))))
kappa_ref = np.full((nx, nz), k_sic)
kappa_ref[:, :n_gan] = k_gan
power = np.full((nx, nz), p_sic)
power[:, :n_gan] = p_gan
interface = np.zeros(nz - 1)
interface[n_gan - 1] = R
wx = np.diff(erf(x_edges / (sigma * np.sqrt(2))))
wx /= wx.sum()
wz = dz[:n_gan] / t


def solve_field(kappa):
    half_x = dx[:, None] / (2 * kappa)
    half_z = dz[None, :] / (2 * kappa)
    gx = dz[None, :] / (half_x[:-1] + half_x[1:])
    gz = dx[:, None] / (half_z[:, :-1] + half_z[:, 1:] + interface)
    diagonal = np.zeros((nx, nz))
    diagonal[:-1] += gx
    diagonal[1:] += gx
    diagonal[:, :-1] += gz
    diagonal[:, 1:] += gz
    diagonal[:, -1] += dx / half_z[:, -1]
    left, right = index[:-1].ravel(), index[1:].ravel()
    top, bottom = index[:, :-1].ravel(), index[:, 1:].ravel()
    rows = np.r_[index.ravel(), left, right, top, bottom]
    cols = np.r_[index.ravel(), right, left, bottom, top]
    vals = np.r_[diagonal.ravel(), -gx.ravel(), -gx.ravel(),
                 -gz.ravel(), -gz.ravel()]
    rhs = np.zeros((nx, nz))
    rhs[:, 0] = source
    matrix = coo_matrix((vals, (rows, cols))).tocsc()
    return spsolve(matrix, rhs.ravel()).reshape(nx, nz)


def field_results(field, kappa):
    top = field[0, 0] + source[0] / dx[0] * dz[0] / (2 * kappa[0, 0])
    return top, wx @ field[:, :n_gan] @ wz


field = solve_field(kappa_ref)
fv_peak, fv_reading = field_results(field, kappa_ref)
assert abs(fv_peak - peak) < 0.5
assert abs(fv_peak - fv_reading - D) < 0.3

# Conductivity that changes with temperature.
hot_field = field.copy()
for _ in range(15):
    kappa_hot = kappa_ref * ((T_base + hot_field) / T_kappa)**(-power)
    new_field = solve_field(kappa_hot)
    change = np.max(np.abs(new_field - hot_field))
    hot_field = new_field
assert change < 0.01
hot_peak, hot_reading = field_results(hot_field, kappa_hot)

# A single-line fit to the spatially mixed spectrum.
slope, linewidth = 0.015, 4.0
frequency = np.linspace(-15, 15, 301)
visible = wx > 1e-10
cell_weights = np.outer(wx[visible], wz).ravel()
cell_rises = field[visible, :n_gan].ravel()


def lorentzian(f, centre, width, height):
    return height / (1 + (2 * (f - centre) / width)**2)


spectrum = cell_weights @ lorentzian(
    frequency[None, :], -slope * cell_rises[:, None], linewidth, 1.0)
fit, _ = curve_fit(lorentzian, frequency, spectrum, p0=(-1.0, 4.0, 1.0))
fit_rise = -fit[0] / slope
assert abs(fit_rise - fv_reading) < 0.3

# Locality: change substrate thickness, then make the gate width finite.
thick_surface, thick_mean, _ = responses(K, thickness=4 * H)
thick_peak = rise(thick_surface)
thick_D = thick_peak - rise(thick_mean, spot=sigma)
assert abs(thick_D - D) < 0.05 * abs(thick_peak - peak)
period, end_smoothing = 600 * um, 1 * um
dk = 2 * np.pi / period
kx = dk * np.arange(int(6 / s / dk) + 1)
x_factor = np.where(kx == 0, 1.0, 2.0) * np.exp(-s**2 * kx**2 / 2)
peak_3d = reading_3d = 0.0
for m in range(int(5 / end_smoothing / dk) + 1):
    ky = m * dk
    k_total = np.maximum(np.hypot(kx, ky), 1.0)
    g0, gm, _ = responses(k_total)
    factor = (P * gate_width / period**2 * (1 if m == 0 else 2)
              * np.sinc(ky * gate_width / (2 * np.pi))
              * np.exp(-end_smoothing**2 * ky**2 / 2))
    peak_3d += factor * np.sum(x_factor * g0)
    reading_3d += factor * np.sum(
        x_factor * gm * np.exp(-sigma**2 * k_total**2 / 2))
D_3d = peak_3d - reading_3d
assert abs(D_3d - D) < 0.1 * abs(peak_3d - peak)

# Spot size, heater width, naive dilution and a hidden hotspot.
D_small = peak - rise(depth_mean, spot=sigma / 2)
D_large = peak - rise(depth_mean, spot=2 * sigma)
assert 0 < D - D_small < 0.1 * D
broad_fwhm = 2.0 * um
broad = broad_fwhm * to_sigma
D_broad = rise(surface, heater=broad) - rise(depth_mean, broad, sigma)
assert D_broad < 0.5 * D
naive_reading = peak * s / S
assert surface_reading > 2 * naive_reading
plate = 0.5 * um
x_visible = plate + np.linspace(0, 5 * sigma, 81)
w_visible = np.exp(-(x_visible - plate)**2 / (2 * sigma**2))
w_visible[[0, -1]] *= 0.5
plate_reading = np.average([rise(depth_mean, x=x) for x in x_visible],
                           weights=w_visible)
D_plate = peak - plate_reading
assert D_plate > D

# Further neglected effects and the lifetime consequence.
modulus, expansion, stress_shift = 450e9, 5.6e-6, 3.0
substrate_top = rise(below)
stress = modulus * expansion * (reading - substrate_top)
stress_error = stress / 1e9 * stress_shift / slope
wavelength, refractive_index = 0.532 * um, 2.4
waist = 2 * sigma
rayleigh = np.pi * waist**2 * refractive_index / wavelength
beam_growth = np.sqrt(1 + (t / rayleigh)**2) - 1
heat_capacity, phonon_speed = 2.6e6, 5000.0
free_path = 3 * k_gan / (heat_capacity * phonon_speed)
peak_flux = P / (s * np.sqrt(2 * np.pi))
ballistic_scale = 4 * peak_flux / (heat_capacity * phonon_speed)
activation = 1.8
kB_eV = constants.k / constants.e
life_factor = np.exp(activation / kB_eV
                     * (1 / (T_base + reading) - 1 / (T_base + peak)))


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Power per gate width", P / 1000, "W/mm")
show("Heater FWHM", heater_fwhm / um, "um")
show("Heater standard deviation s", s / um, "um", 4)
show("Optical spot FWHM", spot_fwhm / um, "um")
show("Optical standard deviation sigma", sigma / um, "um", 4)
show("GaN thickness", t / um, "um")
show("SiC thickness", H / um, "um", 0)
show("GaN conductivity at 350 K", k_gan, "W/(m K)", 0)
show("SiC conductivity at 350 K", k_sic, "W/(m K)", 0)
show("Boundary resistance", R * 1e9, "m2 K/GW", 0)
show("Back-face temperature", T_base, "K", 0)
show("P/(pi kappa) in GaN", unit_rise, "K")
show("Half-space lateral underestimate", unit_rise * lateral_formula, "K")
show("Half-space total, closed form", unit_rise * depth_formula, "K")
show("Half-space total, quadrature", unit_rise * depth_quad, "K")
show("Layered peak rise", peak, "K")
show("Layered surface-only reading rise", surface_reading, "K")
show("Layered Raman reading rise", reading, "K")
show("Layered total underestimate D", D, "K")
show("Lateral share of D", D_lateral, "K")
show("Depth share of D", D_depth, "K")
show("D as fraction of peak rise", 100 * D / peak, "%", 1)
show("Peak temperature", T_base + peak, "K", 1)
show("Raman temperature", T_base + reading, "K", 1)
show("Naive diluted surface reading rise", naive_reading, "K")
show("Surface rise 1 um from centre", rise(surface, x=um), "K")
show("Finite-volume peak rise", fv_peak, "K")
show("Finite-volume Raman rise", fv_reading, "K")
show("Single-line fit to mixed spectrum, rise", fit_rise, "K")
show("D with spot FWHM 0.35 um", D_small, "K")
show("D with spot FWHM 1.40 um", D_large, "K")
show("D with heater FWHM 2.00 um", D_broad, "K")
show("Peak rise with 400 um SiC", thick_peak, "K")
show("D with 400 um SiC", thick_D, "K")
show("Peak rise with 100 um gate width", peak_3d, "K")
show("D with 100 um gate width", D_3d, "K")
show("Field-plate overhang", plate / um, "um")
show("D with hotspot under field plate", D_plate, "K")
show("Peak rise with kappa(T)", hot_peak, "K")
show("D with kappa(T)", hot_peak - hot_reading, "K")
show("GaN conductivity exponent", p_gan, "(power of 1/T)", 1)
show("SiC conductivity exponent", p_sic, "(power of 1/T)", 1)
show("Raman shift per kelvin, magnitude", slope, "cm^-1/K", 3)
show("Raman linewidth", linewidth, "cm^-1", 1)
show("SiC-top rise below hotspot", substrate_top, "K")
show("Clamped-stress estimate", stress / 1e6, "MPa", 0)
show("Extra low reading from stress, scale", stress_error, "K", 0)
show("Beam-width growth across GaN", 100 * beam_growth, "%", 1)
show("Grey phonon mean free path", free_path * 1e9, "nm", 0)
show("Peak heater flux", peak_flux / 1e10, "MW/cm2", 2)
show("Quasi-ballistic extra rise, scale", ballistic_scale, "K", 0)
show("Activation energy for lifetime", activation, "eV", 1)
show("Lifetime overestimate factor", life_factor, "(no unit)", 0)
print("PASS")
```

Printed output:

```
Power per gate width: 5.00 W/mm
Heater FWHM: 0.25 um
Heater standard deviation s: 0.1062 um
Optical spot FWHM: 0.70 um
Optical standard deviation sigma: 0.2973 um
GaN thickness: 1.50 um
SiC thickness: 100 um
GaN conductivity at 350 K: 130 W/(m K)
SiC conductivity at 350 K: 330 W/(m K)
Boundary resistance: 20 m2 K/GW
Back-face temperature: 300 K
P/(pi kappa) in GaN: 12.24 K
Half-space lateral underestimate: 13.34 K
Half-space total, closed form: 30.91 K
Half-space total, quadrature: 30.92 K
Layered peak rise: 76.21 K
Layered surface-only reading rise: 62.84 K
Layered Raman reading rise: 45.58 K
Layered total underestimate D: 30.64 K
Lateral share of D: 13.37 K
Depth share of D: 17.26 K
D as fraction of peak rise: 40.2 %
Peak temperature: 376.2 K
Raman temperature: 345.6 K
Naive diluted surface reading rise: 25.63 K
Surface rise 1 um from centre: 40.70 K
Finite-volume peak rise: 76.20 K
Finite-volume Raman rise: 45.60 K
Single-line fit to mixed spectrum, rise: 45.59 K
D with spot FWHM 0.35 um: 29.41 K
D with spot FWHM 1.40 um: 33.06 K
D with heater FWHM 2.00 um: 9.57 K
Peak rise with 400 um SiC: 82.87 K
D with 400 um SiC: 30.64 K
Peak rise with 100 um gate width: 73.37 K
D with 100 um gate width: 30.64 K
Field-plate overhang: 0.50 um
D with hotspot under field plate: 35.88 K
Peak rise with kappa(T): 72.85 K
D with kappa(T): 31.30 K
GaN conductivity exponent: 1.4 (power of 1/T)
SiC conductivity exponent: 1.3 (power of 1/T)
Raman shift per kelvin, magnitude: 0.015 cm^-1/K
Raman linewidth: 4.0 cm^-1
SiC-top rise below hotspot: 21.01 K
Clamped-stress estimate: 62 MPa
Extra low reading from stress, scale: 12 K
Beam-width growth across GaN: 4.4 %
Grey phonon mean free path: 30 nm
Peak heater flux: 1.88 MW/cm2
Quasi-ballistic extra rise, scale: 6 K
Activation energy for lifetime: 1.8 eV
Lifetime overestimate factor: 137 (no unit)
PASS
```
